# A failing check and its repair

Subject: Hole Emission from Aluminium Acceptors in 4H-SiC During a Nanosecond Ramp.

```python
"""
Result under test: Al acceptors in 4H-SiC ionize only partly in a 1 ns ramp.
Zero-field hole emission: e = sigma * v * (N_V/g) * exp(-E_A/kT).
For a linear ramp of a one-sided junction the lag potential is
  y = (1-f0)*(R/e)*(1-exp(-e*t/f0)),
and the depletion width is W = sqrt(2*eps*(U+y)/(q*N_A)).
sigma: capture cross-section; v: mean thermal speed; N_V: valence-band
density of states; g: neutral/negative degeneracy ratio; E_A: level energy;
f0: ionized fraction before exposure; R: voltage ramp rate; U: total potential.
The field-assisted rate includes three-dimensional Coulomb barrier lowering.
Lengths are in cm, energies in eV and times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q = const.e
temperature = 300.0
kT = const.k * temperature / q
level = 0.20
sigma = 1e-14
degeneracy = 4.0
mass_ratio = 1.0
mass = mass_ratio * const.m_e
doping = 2e16
eps_r = 10.0
eps = eps_r * const.epsilon_0 / 100
built_in = 3.0
ramp_voltage = 10.0
ramp_time = 1e-9
mobility = 80.0
breakdown_field = 2.5e6


def band_density(temp):
    si = 2 * (mass * const.k * temp / (2 * np.pi * const.hbar**2))**1.5
    return si * 1e-6


def mean_speed(temp):
    return 100 * np.sqrt(8 * const.k * temp / (np.pi * mass))


def emission_rate(temp=temperature, energy=level, g=degeneracy, area=sigma):
    thermal = const.k * temp / q
    return (area * mean_speed(temp) * band_density(temp) / g
            * np.exp(-energy / thermal))


N_V = band_density(temperature)
speed = mean_speed(temperature)
rate = emission_rate()
tau = 1 / rate
p1 = N_V / degeneracy * np.exp(-level / kT)
holes = 0.5 * (-p1 + np.sqrt(p1**2 + 4 * p1 * doping))
f0 = holes / doping

# Equilibrium balance: integrate capture over the actual hole distribution.
for fermi in (0.30, 0.40):
    def capture_integrand(z):
        energy_J = z * const.k * temperature
        states = ((2 * mass / const.hbar**2)**1.5
                  * np.sqrt(energy_J) / (2 * np.pi**2))
        velocity = np.sqrt(2 * energy_J / mass)
        occupation = 1 / (np.exp(z + fermi / kT) + 1)
        return (sigma * 1e-4 * velocity * states * occupation
                * const.k * temperature)
    capture = quad(capture_integrand, 0, 45, epsabs=0, epsrel=1e-9)[0]
    neutral_over_negative = degeneracy * np.exp((level - fermi) / kT)
    balanced_rate = capture / neutral_over_negative
    assert abs(balanced_rate / rate - 1) < 1e-4


# Neutrality: find the Fermi level without using the quadratic solution.
def net_charge(fermi):
    free = N_V * np.exp(-fermi / kT)
    negative = doping / (1 + degeneracy * np.exp((level - fermi) / kT))
    return free - negative


fermi_level = brentq(net_charge, 0.05, 0.8, xtol=1e-13)
assert abs(N_V * np.exp(-fermi_level / kT) / holes - 1) < 1e-8

# Survival from many small, independent chances of emission.
fixed_share = 1 - np.exp(-rate * ramp_time)
small_steps = 200000
survival = (1 - rate * ramp_time / small_steps)**small_steps
assert abs((1 - survival) - fixed_share) < 1e-5


def lowering(field, permittivity=eps_r):
    eps_escape = permittivity * const.epsilon_0 / 100
    return np.sqrt(q * field / (np.pi * eps_escape))


def field_factor(field, permittivity=eps_r):
    gamma = np.maximum(lowering(field, permittivity) / kT, 1e-3)
    return 0.5 + (1 + (gamma - 1) * np.exp(gamma)) / gamma**2


# Locate the barrier top for each direction, then average over directions.
nodes, weights = np.polynomial.legendre.leggauss(24)
nodes = (nodes + 1) / 2
weights = weights / 2
for field in (3e4, 1e5, 3e5):
    coulomb = q / (4 * np.pi * eps)
    average = 0.5
    for s, weight in zip(nodes, weights):
        def depth(log_r):
            r = np.exp(log_r)
            return coulomb / r + field * s**2 * r
        top = minimize_scalar(depth, bounds=(-19, -4), method="bounded",
                              options={"xatol": 1e-8})
        average += weight * s * np.exp(top.fun / kT)
    assert abs(average / field_factor(field) - 1) < 1e-5


def lag_potential(t, duration):
    ramp_rate = ramp_voltage / duration
    return (1 - f0) * ramp_rate / rate * (1 - np.exp(-rate * t / f0))


def closed_width(t, duration):
    potential = built_in + ramp_voltage * t / duration
    total = potential + lag_potential(t, duration)
    return np.sqrt(2 * eps * total / (q * doping))


def simulate(duration, zero_rate=rate, assisted=False,
             escape_eps=eps_r, steps=2000):
    """Solve Poisson's equation and acceptor emission in spatial cells."""
    dx = 1e-7
    edges = np.arange(2001) * dx
    centres = (edges[:-1] + edges[1:]) / 2
    start = np.sqrt(2 * eps * built_in / (q * doping))
    covered_share = np.clip((start - edges[:-1]) / dx, 0, 1)
    ionized = f0 + (1 - f0) * covered_share
    dt = duration / steps
    widths = []

    def electrostatics(potential):
        moment = np.r_[0, np.cumsum(ionized * centres * dx)]
        moment *= q * doping / eps
        assert moment[-1] > potential
        width = np.interp(potential, moment, edges)
        charge = np.r_[0, np.cumsum(ionized * dx)] * q * doping / eps
        peak = np.interp(width, edges, charge)
        local = peak - (charge[:-1] + charge[1:]) / 2
        return width, peak, np.maximum(local, 0)

    for step in range(steps):
        potential = built_in + ramp_voltage * (step + 0.5) / steps
        width, peak, local = electrostatics(potential)
        widths.append(width)
        inside = centres < width
        factor = field_factor(local[inside], escape_eps) if assisted else 1
        ionized[inside] = 1 - (1 - ionized[inside]) * np.exp(
            -zero_rate * factor * dt)
    width, peak, local = electrostatics(built_in + ramp_voltage)
    widths.append(width)
    assert np.min(np.diff(widths)) > -1e-10
    neutral = np.r_[0, np.cumsum((1 - ionized) * dx)]
    left = np.interp(width, edges, neutral)
    share = 1 - left / ((1 - f0) * (width - start))
    return width, peak, share


final_potential = built_in + ramp_voltage
start_width = np.sqrt(2 * eps * built_in / (q * doping))
static_width = np.sqrt(2 * eps * final_potential / (q * doping))
static_peak = 2 * final_potential / static_width

# Compare the closed ramp result with the spatial simulation.
constant_results = {}
for duration in (ramp_time, 10 * ramp_time):
    result = simulate(duration)
    constant_results[duration] = result
    width_formula = closed_width(duration, duration)
    assert abs(result[0] / width_formula - 1) < 0.003

    def surviving_width(t):
        h = duration * 1e-5
        slope = (closed_width(t + h, duration)
                 - closed_width(t - h, duration)) / (2 * h)
        return np.exp(-rate * (duration - t)) * slope
    remaining = quad(surviving_width, 0, duration, epsabs=0,
                     epsrel=1e-7)[0]
    share_formula = 1 - remaining / (width_formula - start_width)
    assert abs(result[2] - share_formula) < 0.01

constant = constant_results[ramp_time]
slow = constant_results[10 * ramp_time]
assisted = simulate(ramp_time, assisted=True)
finer = simulate(ramp_time, assisted=True, steps=4000)
assert abs(assisted[2] - finer[2]) < 0.005
assert constant[2] < assisted[2] < 1
assert slow[2] > constant[2]
assert static_width < assisted[0] < constant[0]
assert lowering(assisted[1]) < level - kT

small_sigma = simulate(ramp_time, zero_rate=rate / 10, assisted=True)
large_sigma = simulate(ramp_time, zero_rate=rate * 10, assisted=True)
optical_eps = 6.5
optical = simulate(ramp_time, assisted=True, escape_eps=optical_eps)

lag = lag_potential(ramp_time, ramp_time)
weighted_fraction = final_potential / (final_potential + lag)
field_one = brentq(lambda F: rate * field_factor(F) * ramp_time - 1,
                   1e2, 1e6)
field_95 = brentq(lambda F: rate * field_factor(F) * ramp_time - np.log(20),
                  1e2, 1e6)

# Size the neglected transport and edge effects. For tunnelling, find only the
# maximum of the integrand exp(E/kT - action), not the total rate enhancement.
relaxation = eps / (q * mobility * holes)
transit = assisted[0]**2 / (mobility * final_potential)
moving_holes = (doping * (assisted[0] - start_width) / ramp_time
                * transit / assisted[0])
recapture_ratio = sigma * speed * moving_holes / rate
debye = np.sqrt(eps * kT / (q * holes))
field_SI = assisted[1] * 100
thermal_J = const.k * temperature
tunnel_exponent = ((q * const.hbar * field_SI)**2
                   / (24 * mass * thermal_J**3))


def negative_tunnel_log(energy_eV):
    energy_J = energy_eV * q
    action = (4 * np.sqrt(2 * mass) * energy_J**1.5
              / (3 * const.hbar * q * field_SI))
    return action - energy_J / thermal_J


tunnel_best = minimize_scalar(negative_tunnel_log, bounds=(0, level),
                             method="bounded", options={"xatol": 1e-10})
assert abs(-tunnel_best.fun - tunnel_exponent) < 1e-5


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Acceptor level", level, "eV")
show("Hole-capture cross-section", sigma, "cm^2")
show("Degeneracy ratio", degeneracy)
show("Hole mass / electron mass", mass_ratio)
show("Acceptor density", doping, "cm^-3")
show("Relative permittivity", eps_r)
show("Built-in potential", built_in, "V")
show("Ramp voltage", ramp_voltage, "V")
show("Ramp time", ramp_time * 1e9, "ns")
show("Thermal energy kT", kT, "eV")
show("Valence-band density N_V", N_V, "cm^-3")
show("Mean hole speed", speed, "cm/s")
show("Emission density p1", p1, "cm^-3")
show("Zero-field emission rate", rate, "s^-1")
show("Zero-field emission time", tau * 1e9, "ns")
show("Time for 95% emission, zero field", np.log(20) * tau * 1e9, "ns")
show("Initial free-hole density", holes, "cm^-3")
show("Initial ionized fraction", f0)
show("Emission share, exposed for full ramp", fixed_share)
show("Lag potential, constant rate", lag, "V")
show("Moment-weighted fraction, constant rate", weighted_fraction)
show("New-zone emitted share, constant rate", constant[2], digits=3)
show("Same share for 10 ns ramp", slow[2], digits=3)
show("New-zone emitted share, field-assisted", assisted[2], digits=3)
show("Initial depletion width", start_width * 1e7, "nm")
show("Final width, instant ionization", static_width * 1e7, "nm")
show("Final width, constant rate", constant[0] * 1e7, "nm")
show("Final width, field-assisted", assisted[0] * 1e7, "nm")
show("Peak field, instant ionization", static_peak / 1e6, "MV/cm")
show("Peak field, constant rate", constant[1] / 1e6, "MV/cm")
show("Peak field, field-assisted", assisted[1] / 1e6, "MV/cm")
show("Largest barrier lowering", lowering(assisted[1]), "eV")
show("Rate enhancement at peak field", field_factor(assisted[1]))
show("Field for 1 ns emission time", field_one / 1e6, "MV/cm")
show("Field for 95% emission in 1 ns", field_95 / 1e6, "MV/cm")
show("Assisted share, sigma 10 times smaller", small_sigma[2], digits=3)
show("Assisted share, sigma 10 times larger", large_sigma[2], digits=3)
show("Alternative escape permittivity", optical_eps)
show("Assisted share, alternative permittivity", optical[2], digits=3)
show("Zero-field time at g=2", 1e9 / emission_rate(g=2), "ns")
show("Zero-field time at 0.22 eV", 1e9 / emission_rate(energy=0.22), "ns")
show("Zero-field time at 450 K", 1e9 / emission_rate(temp=450), "ns")
show("Assumed hole mobility", mobility, "cm^2/Vs")
show("Dielectric relaxation time", relaxation * 1e12, "ps", 3)
show("Hole transit time estimate", transit * 1e12, "ps", 3)
show("Recapture / zero-field emission estimate", recapture_ratio, digits=3)
show("Depletion-edge Debye length", debye * 1e7, "nm", 3)
show("Maximum tunnelling integrand", np.exp(tunnel_exponent), digits=3)
show("Assumed rough breakdown field", breakdown_field / 1e6, "MV/cm")
show("Peak field / breakdown field", assisted[1] / breakdown_field, digits=3)
print("every check passed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 177, in <module>
    result = simulate(duration)
             ^^^^^^^^^^^^^^^^^^
  File "check.py", line 162, in simulate
    assert np.min(np.diff(widths)) > -1e-10
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program's time sampling, not in the physics. Each width was taken at mid-step with the ionization from the start of that step, but the last width followed a whole step of emission and only half a step of voltage rise, which made the edge appear to retreat at the end of the 10 ns ramp. The voltage and ionization are now taken at the same instant for every width, and each emission step uses the field at its start. All tested quantities and tolerances are unchanged; the price is a small first-order time-step error, which the existing closed-formula and finer-step comparisons check.

Diff:

```diff
@@ -151,5 +151,6 @@
 
     for step in range(steps):
-        potential = built_in + ramp_voltage * (step + 0.5) / steps
+        # Voltage and ionization both belong to the start of this step.
+        potential = built_in + ramp_voltage * step / steps
         width, peak, local = electrostatics(potential)
         widths.append(width)
```

The mended program passes:

```
Temperature: 300 K
Acceptor level: 0.2 eV
Hole-capture cross-section: 1e-14 cm^2
Degeneracy ratio: 4
Hole mass / electron mass: 1
Acceptor density: 2e+16 cm^-3
Relative permittivity: 10
Built-in potential: 3 V
Ramp voltage: 10 V
Ramp time: 1 ns
Thermal energy kT: 0.02585 eV
Valence-band density N_V: 2.509e+19 cm^-3
Mean hole speed: 1.076e+07 cm/s
Emission density p1: 2.739e+15 cm^-3
Zero-field emission rate: 2.948e+08 s^-1
Zero-field emission time: 3.392 ns
Time for 95% emission, zero field: 10.16 ns
Initial free-hole density: 6.158e+15 cm^-3
Initial ionized fraction: 0.3079
Emission share, exposed for full ramp: 0.2553
Lag potential, constant rate: 14.47 V
Moment-weighted fraction, constant rate: 0.4733
New-zone emitted share, constant rate: 0.166
Same share for 10 ns ramp: 0.769
New-zone emitted share, field-assisted: 0.358
Initial depletion width: 407.2 nm
Final width, instant ionization: 847.6 nm
Final width, constant rate: 1232 nm
Final width, field-assisted: 1109 nm
Peak field, instant ionization: 0.3067 MV/cm
Peak field, constant rate: 0.2735 MV/cm
Peak field, field-assisted: 0.2885 MV/cm
Largest barrier lowering: 0.1289 eV
Rate enhancement at peak field: 24.01
Field for 1 ns emission time: 0.06783 MV/cm
Field for 95% emission in 1 ns: 0.1785 MV/cm
Assisted share, sigma 10 times smaller: 0.0421
Assisted share, sigma 10 times larger: 0.848
Alternative escape permittivity: 6.5
Assisted share, alternative permittivity: 0.443
Zero-field time at g=2: 1.696 ns
Zero-field time at 0.22 eV: 7.354 ns
Zero-field time at 450 K: 0.1144 ns
Assumed hole mobility: 80 cm^2/Vs
Dielectric relaxation time: 11.2 ps
Hole transit time estimate: 11.8 ps
Recapture / zero-field emission estimate: 0.0546
Depletion-edge Debye length: 48.2 nm
Maximum tunnelling integrand: 1.17
Assumed rough breakdown field: 2.5 MV/cm
Peak field / breakdown field: 0.115
every check passed
```
